# Negative Capacitance of a Cylindrical Ferroelectric Domain under Charge Control: test program

```python
# Result under test: a ferroelectric plate (thickness d, area A, permittivity eps)
# with polarization -Ps and one reversed cylinder (+Ps, radius r, wall energy gamma)
# has, at equilibrium under charge control, the differential capacitance
#     C = dQ/dV = eps*A/d - 8*pi*Ps^2*r^3/(gamma*d).
# Q: electrode charge; V: voltage; x = Q + Ps*A: charge above the -Ps state.
# SI units are used inside; engineering units are used in the printout.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import minimize_scalar, brentq
from scipy.sparse import diags, bmat, csr_matrix, identity
from scipy.sparse.linalg import spsolve
from scipy.special import j1, i0, k0

pi, nm, fF, MVcm = np.pi, 1e-9, 1e-15, 1e8
eps0, e, kB = const.epsilon_0, const.e, const.k

# Rough values typical of a tetragonal lead zirconate titanate film
Ps, gamma, eps_r = 0.70, 0.100, 100.0
d, R_el, r_ex = 100*nm, 100*nm, 12*nm
eps, A = eps_r*eps0, pi*R_el**2
C0 = eps*A/d


def voltage(r):
    return gamma*d/(2*Ps*r)


def cap_domain(r):
    return -8*pi*Ps**2*r**3/(gamma*d)


def energy(r, x, C_lin=C0):
    return (x - 2*pi*Ps*r**2)**2/(2*C_lin) + 2*pi*r*gamma*d


r_c = (eps*A*gamma/(8*pi*Ps**2))**(1/3)

# --- Capacitance from direct minimization of the energy at fixed charge ---
def minimized_state(x, r_guess):
    scale = gamma*d*nm
    res = minimize_scalar(lambda u: energy(u*nm, x)/scale,
                          bounds=(0.65*r_guess/nm, r_guess/nm),
                          method='bounded', options={'xatol': 1e-10})
    r = res.x*nm
    return r, (x - 2*pi*Ps*r**2)/C0


max_err_min = 0.0
for r_guess in (12*nm, 16*nm, 30*nm):
    x = 2*Ps*pi*r_guess**2
    dx = 2e-3*x
    r_mid, V_mid = minimized_state(x, r_guess)
    V_hi = minimized_state(x + dx, r_guess)[1]
    V_lo = minimized_state(x - dx, r_guess)[1]
    C_num = 2*dx/(V_hi - V_lo)
    err = abs(C_num/(C0 + cap_domain(r_mid)) - 1)
    max_err_min = max(max_err_min, err)
    assert abs(V_mid/voltage(r_mid) - 1) < 1e-4
    assert err < 2e-3  # finite charge step and minimizer precision

# --- Stability thresholds found by searching the energy curve ---
r_grid = np.arange(0.5, 60.0, 0.005)*nm


def threshold_radius(C_lin, against_no_domain):
    def state(x):
        F = energy(r_grid, x, C_lin)
        idx = np.where((F[1:-1] < F[:-2]) & (F[1:-1] < F[2:]))[0] + 1
        if len(idx) == 0:
            return None
        if against_no_domain and F[idx[-1]] > energy(0.0, x, C_lin):
            return None
        return r_grid[idx[-1]]
    lo, hi = 0.0, 2*Ps*pi*(55*nm)**2
    assert state(lo) is None and state(hi) is not None
    for _ in range(45):
        mid = 0.5*(lo + hi)
        if state(mid) is None:
            lo = mid
        else:
            hi = mid
    return state(hi)


r_fold = threshold_radius(C0, False)
r_equal = threshold_radius(C0, True)
assert abs(r_fold/r_c - 1) < 0.01
assert abs(r_equal/(4**(1/3)*r_c) - 1) < 0.01
C_ex = C0 + cap_domain(r_ex)
r_fold_stray = threshold_radius(C0 + abs(C_ex), False)
assert abs(r_fold_stray/r_ex - 1) < 0.01

x_ex = C0*voltage(r_ex) + 2*pi*Ps*r_ex**2
h = 1e-3*r_ex
F2_num = (energy(r_ex + h, x_ex) - 2*energy(r_ex, x_ex)
          + energy(r_ex - h, x_ex))/h**2
F2 = 2*pi*gamma*d/r_ex*((r_ex/r_c)**3 - 1)
assert abs(F2_num/F2 - 1) < 1e-3

# --- Shape modes: wall energy minus field work, unit tension and radius ---
theta = np.arange(4000)*2*pi/4000
amp = 1e-3
for n in (1, 2, 3, 5):
    rho = 1 + amp*np.cos(n*theta)
    slope = -amp*n*np.sin(n*theta)
    cost = 2*pi*np.mean(np.sqrt(rho**2 + slope**2) - rho**2/2) - pi
    assert abs(cost/(pi*amp**2/2) - (n**2 - 1)) < 1e-3
for q in (0.3, 0.7, 2.0):  # bulging along the axis, energy per length
    rho = 1 + amp*np.cos(theta)
    slope = -amp*q*np.sin(theta)
    cost = np.mean(2*pi*rho*np.sqrt(1 + slope**2) - pi*rho**2) - pi
    assert abs(cost/(pi*amp**2/2) - (q**2 - 1)) < 1e-3


# --- Radial Laplacian by finite volumes, zero flux at the outer rim ---
def radial_laplacian(n, h):
    rho = (np.arange(n) + 0.5)*h
    face = np.arange(1, n)*h
    up = face/(rho[:-1]*h**2)
    down = face/(rho[1:]*h**2)
    main = np.zeros(n)
    main[:-1] -= up
    main[1:] -= down
    return rho, diags([down, main, up], [-1, 0, 1], format='csr')


# Potential of a cylinder with surface charge cos-modulated along its axis
h = 0.01
rho, lap = radial_laplacian(1500, h)
for q in (0.5, 1.3):
    source = np.zeros(1500)
    source[100] = 1/h
    phi = spsolve((q**2*identity(1500) - lap).tocsc(), source)
    ring = rho[100]
    assert abs(phi[100]/(ring*i0(q*ring)*k0(q*ring)) - 1) < 0.01

# --- Ginzburg-Landau droplet at fixed charge: no sharp wall is assumed ---
# Energy density (P^2-1)^2/8 + |grad P|^2/2, background permittivity eps_b.
gl_gamma = quad(lambda P: np.sqrt(2*(P**2 - 1)**2/8), -1, 1)[0]
eps_b, R_gl = 0.5, 60.0


def gl_droplet(r0, h):
    n = int(round(R_gl/h))
    rho, lap = radial_laplacian(n, h)
    weight = 2*rho*h/R_gl**2
    P, E = np.tanh((r0 - rho)/2), gl_gamma/(2*r0)
    D_mid = eps_b*E + weight @ P
    ones = csr_matrix(-np.ones((n, 1)))
    row = csr_matrix(weight.reshape(1, n))

    def solve(D, P, E):
        for _ in range(40):
            res = np.append(P*(P**2 - 1)/2 - lap @ P - E,
                            eps_b*E + weight @ P - D)
            jac = bmat([[diags((3*P**2 - 1)/2) - lap, ones],
                        [row, csr_matrix([[eps_b]])]], format='csc')
            step = spsolve(jac, -res)
            P, E = P + step[:-1], E + step[-1]
            if np.max(np.abs(step)) < 1e-10:
                return P, E
        raise RuntimeError('droplet iteration did not converge')

    P, E = solve(D_mid, P, E)
    i = np.where((P[:-1] > 0) & (P[1:] <= 0))[0][0]
    radius = rho[i] + h*P[i]/(P[i] - P[i+1])
    dD = 5e-4
    E_hi = solve(D_mid + dD, P, E)[1]
    E_lo = solve(D_mid - dD, P, E)[1]
    return radius, 2*dD/(E_hi - E_lo)


eps_gl = eps_b + 1.0  # unit curvature of the well adds unit susceptibility
gl = []
for r0 in (16.0, 32.0):
    radius, cap = gl_droplet(r0, 0.1)
    law = eps_gl - 8*radius**3/(gl_gamma*R_gl**2)
    gl.append((radius, cap, law, abs(cap/law - 1)))
assert gl[0][3] < 0.04 and gl[1][3] < 0.01  # finite wall width, order 1/r^2
gl_exponent = (np.log((gl[1][1] - eps_gl)/(gl[0][1] - eps_gl))
               / np.log(gl[1][0]/gl[0][0]))
assert abs(gl_exponent - 3) < 0.06
radius_f, cap_f = gl_droplet(32.0, 0.05)
coef = (gl[1][1] - eps_gl)/gl[1][0]**3
coef_f = (cap_f - eps_gl)/radius_f**3
mesh_shift = abs(coef_f/coef - 1)
assert mesh_shift < 0.005

# --- Imperfect screening: vacuum gap lam at each electrode ---
# Energy of a polarization wave of wavenumber k, from a boundary-value solution
g_er, g_lam = 5.0, 0.07
for k in (0.2, 3.0, 8.0):
    z = np.linspace(-0.5, 0.5, 101)
    sol = solve_bvp(lambda z, y: np.vstack([y[1], k**2*y[0]]),
                    lambda a, b: np.array([a[0] + g_lam*(1 - g_er*a[1]),
                                           b[0] - g_lam*(1 - g_er*b[1])]),
                    z, np.zeros((2, 101)), tol=1e-8)
    assert sol.success
    bulk = quad(lambda t: g_er/2*(sol.sol(t)[1]**2 + k**2*sol.sol(t)[0]**2),
                -0.5, 0.5)[0]
    gaps = sum(g_lam*(1 - g_er*sol.sol(t)[1])**2/2 for t in (-0.5, 0.5))
    kernel = g_lam/(1 + g_lam*g_er*k/np.tanh(k/2))
    assert abs((bulk + gaps)/kernel - 1) < 1e-5

# The uniform part equals the ideal model with Ps and C0 divided by 1+s
D, p, s = sp.symbols('D p s', positive=True)
assert sp.simplify((D-p)**2 + s*D**2 - s*p**2/(1+s)
                   - (1+s)*(D - p/(1+s))**2) == 0

dxk = 0.01
xk = (np.arange(200000) + 0.5)*dxk
x_end = 200000*dxk
bessel_weight = j1(xk)**2/xk
assert abs(np.sum(bessel_weight)*dxk + 1/(pi*x_end) - 0.5) < 1e-5


def fringe_energy(r, lam):
    k = xk/r
    s0 = 2*lam*eps_r/d
    bracket = 1/(1 + s0) - 1/(1 + lam*eps_r*k/np.tanh(k*d/2))
    integral = np.sum(bessel_weight*bracket)*dxk + bracket[-1]/(pi*x_end)
    return -8*pi*Ps**2*r**2*lam/eps0*integral


def screened_state(r, lam):
    s0 = 2*lam*eps_r/d
    P_eff = Ps/(1 + s0)

    def V(rr):
        hh = 0.01*rr
        slope = (fringe_energy(rr + hh, lam)
                 - fringe_energy(rr - hh, lam))/(2*hh)
        return (2*pi*gamma*d + slope)/(4*pi*P_eff*rr)
    hr = 0.02*r
    dVdr = (V(r + hr) - V(r - hr))/(2*hr)
    return V(r), C0/(1 + s0) + 4*pi*P_eff*r/dVdr


V_ideal_num, C_ideal_num = screened_state(r_ex, 0.0)
assert abs(V_ideal_num/voltage(r_ex) - 1) < 1e-6
assert abs(C_ideal_num/C_ex - 1) < 2e-3  # finite radius step
lam = 0.015*nm
V_scr, C_scr = screened_state(r_ex, lam)

# --- Size of some other neglected effects, with rough input values ---
T, E_pin, E_bd, wall_width, resistivity = 300.0, 0.1*MVcm, 1*MVcm, 1*nm, 1e10
E_ex = voltage(r_ex)/d
q1 = pi/d
bulge = 4*r_ex**3*Ps**2*q1**2*i0(q1*r_ex)*k0(q1*r_ex)/(eps*gamma)
force = lambda r: -4*pi*Ps*r*(x_ex - 2*pi*Ps*r**2)/C0 + 2*pi*gamma*d
r_barrier = brentq(force, 1e-3*nm, r_c)
barrier = energy(r_barrier, x_ex) - energy(r_ex, x_ex)
x_c = C0*voltage(r_c) + 2*pi*Ps*r_c**2
leak_time = (x_ex - x_c)/(E_ex*A/resistivity)

print(f"Polarization Ps = {Ps*100:.0f} uC/cm2")
print(f"Wall energy = {gamma*1e3:.0f} mJ/m2")
print(f"Relative permittivity = {eps_r:.0f}")
print(f"Thickness = {d/nm:.0f} nm, electrode radius = {R_el/nm:.0f} nm")
print(f"Domain radius = {r_ex/nm:.1f} nm")
print(f"Tension field = {E_ex/MVcm:.4f} MV/cm")
print(f"Voltage = {voltage(r_ex):.4f} V")
print(f"Charge above -Ps state = {x_ex/fF:.4f} fC")
print(f"Linear capacitance C0 = {C0/fF:.4f} fF")
print(f"Domain capacitance = {cap_domain(r_ex)/fF:.4f} fF")
print(f"Total capacitance = {C_ex/fF:.4f} fF = {C_ex*1e18:.0f} aF")
print(f"Critical radius r_c = {r_c/nm:.3f} nm")
print(f"r_c from energy search = {r_fold/nm:.3f} nm")
print(f"Equal-energy radius = {4**(1/3)*r_c/nm:.3f} nm")
print(f"Equal-energy radius, search = {r_equal/nm:.3f} nm")
print("Table: r (nm), V (V), domain C (fF), total C (fF)")
for rr in (5, 8, 12, 16, 24):
    print(f"  {rr:2d}  {voltage(rr*nm):.4f}  {cap_domain(rr*nm)/fF:.4f}"
          f"  {(C0 + cap_domain(rr*nm))/fF:.4f}")
print(f"Largest error, minimization test = {max_err_min:.1e}")
print("Ginzburg-Landau: radius, C/A, law (dimensionless), error")
for row in gl:
    print(f"  {row[0]:.3f}  {row[1]:.3f}  {row[2]:.3f}  {100*row[3]:.2f} %")
print(f"Ginzburg-Landau exponent of r = {gl_exponent:.4f}")
print(f"Shift on halving the mesh = {100*mesh_shift:.3f} %")
print(f"Pinning field (rough) = {E_pin/MVcm:.2f} MV/cm")
print(f"Pinning/tension field = {E_pin/E_ex:.2f}")
print(f"Radius where they are equal = {gamma/(2*Ps*E_pin)/nm:.2f} nm")
print(f"Screening length (rough) = {lam/nm:.3f} nm per electrode")
print(f"Voltage with screening = {V_scr:.4f} V")
print(f"Total C with screening = {C_scr/fF:.4f} fF")
print(f"Change of C by screening = {100*(C_scr/C_ex - 1):.1f} %")
print(f"Bulging: charge/tension stiffness = {bulge:.1f}")
print(f"Wall width (rough) = {wall_width/nm:.0f} nm")
print(f"(width/radius)^2 = {100*(wall_width/r_ex)**2:.2f} %")
print(f"Induced polarization eps*E/Ps = {100*eps*E_ex/Ps:.2f} %")
print(f"Breakdown field (rough) = {E_bd/MVcm:.0f} MV/cm")
print(f"Tension/breakdown field = {E_ex/E_bd:.3f}")
print(f"Temperature = {T:.0f} K, kT = {kB*T/e:.4f} eV")
print(f"Thermal radius spread = {np.sqrt(kB*T/F2)/nm:.4f} nm")
print(f"Barrier radius = {r_barrier/nm:.3f} nm")
print(f"Collapse barrier = {barrier/e:.0f} eV")
print(f"Resistivity (rough) = {resistivity*100:.0e} ohm cm")
print(f"Leakage time to r_c at the initial rate = {leak_time:.0f} s")
print(f"Stray capacitance limit = {abs(C_ex)/fF:.3f} fF")
print(f"Edge/central wall area, same volume = {pi*np.sqrt(2)/(2*pi):.3f}")
print("tests ok")
```

It prints:

```
Polarization Ps = 70 uC/cm2
Wall energy = 100 mJ/m2
Relative permittivity = 100
Thickness = 100 nm, electrode radius = 100 nm
Domain radius = 12.0 nm
Tension field = 0.0595 MV/cm
Voltage = 0.5952 V
Charge above -Ps state = 0.7989 fC
Linear capacitance C0 = 0.2782 fF
Domain capacitance = -2.1280 fF
Total capacitance = -1.8499 fF = -1850 aF
Critical radius r_c = 6.090 nm
r_c from energy search = 6.095 nm
Equal-energy radius = 9.667 nm
Equal-energy radius, search = 9.665 nm
Table: r (nm), V (V), domain C (fF), total C (fF)
   5  1.4286  -0.1539  0.1242
   8  0.8929  -0.6305  -0.3524
  12  0.5952  -2.1280  -1.8499
  16  0.4464  -5.0442  -4.7661
  24  0.2976  -17.0243  -16.7462
Largest error, minimization test = 4.3e-04
Ginzburg-Landau: radius, C/A, law (dimensionless), error
  14.595  -8.751  -8.863  1.26 %
  31.720  -104.793  -104.889  0.09 %
Ginzburg-Landau exponent of r = 3.0127
Shift on halving the mesh = 0.006 %
Pinning field (rough) = 0.10 MV/cm
Pinning/tension field = 1.68
Radius where they are equal = 7.14 nm
Screening length (rough) = 0.015 nm per electrode
Voltage with screening = 0.3199 V
Total C with screening = -3.2032 fF
Change of C by screening = 73.2 %
Bulging: charge/tension stiffness = 45.6
Wall width (rough) = 1 nm
(width/radius)^2 = 0.69 %
Induced polarization eps*E/Ps = 0.75 %
Breakdown field (rough) = 1 MV/cm
Tension/breakdown field = 0.060
Temperature = 300 K, kT = 0.0259 eV
Thermal radius spread = 0.0109 nm
Barrier radius = 2.582 nm
Collapse barrier = 2644 eV
Resistivity (rough) = 1e+12 ohm cm
Leakage time to r_c at the initial rate = 17 s
Stray capacitance limit = 1.850 fF
Edge/central wall area, same volume = 0.707
tests ok
```
